# Why Metropolis sweeps are not automatically growth time

**Q.** I want the island density on a growing crystal surface. My lattice-gas program uses Metropolis hops and reproduces the equilibrium averages. So I count sweeps as time, drop in new atoms at a fixed number per sweep, and count islands. Any acceptance rule with the right equilibrium should give the same answer.

**A.** Take your rule and multiply every acceptance probability by 0.1. What happens to the equilibrium averages?

**Q.** Nothing. Forward and backward hops are slowed alike.

**A.** And to the distance an adatom travels between two arrivals, if the arrivals are still set per sweep?

**Q.** It shrinks. But that is one overall factor. I could calibrate it away once and be done.

**A.** That repairs this example. Whether it repairs the general case depends on how much freedom equilibrium leaves, so let us fix the model. Atoms sit on a square lattice with periodic boundaries, at most one per site. The energy is \(-J\) times the number of occupied neighbour pairs, with \(J>0\). Each atom attempts a hop in each of the four directions at rate \(\nu\). A hop to an occupied site is refused; a hop to an empty site is accepted with probability \(a\). Let the moving atom have \(n_i\) bonds before the hop and \(n_f\) after it. It loses \(n_i\) pairs and gains \(n_f\), so

\[
E_f-E_i=J(n_i-n_f).
\]

With \(K=J/kT\), detailed balance with the Boltzmann weights requires

\[
e^{-E_i/kT}\,\nu\,a(i\to f)=e^{-E_f/kT}\,\nu\,a(f\to i),
\]

and hence

\[
\frac{a(i\to f)}{a(f\to i)}=e^{-K(n_i-n_f)} .
\]

The attempt rate cancels because a hop and its reverse are attempted equally often.

**Q.** So each ratio is fixed. What is left?

**A.** One number for every pair of opposite hops. Define

\[
s(i,f)=a(i\to f)\,e^{K(n_i-n_f)/2}.
\]

Exchange the two states and insert the ratio:

\[
\begin{aligned}
s(f,i)&=a(f\to i)\,e^{-K(n_i-n_f)/2}\\
&=a(i\to f)\,e^{K(n_i-n_f)}e^{-K(n_i-n_f)/2}=s(i,f).
\end{aligned}
\]

Thus

\[
a(i\to f)=s(i,f)\,e^{-K(n_i-n_f)/2},
\]

where \(s\) is positive and symmetric and must keep \(a\le1\), but is otherwise free. Write \(\Delta=K(n_i-n_f)\). Three rules are

- Metropolis: \(a=\min(1,e^{-\Delta})\), so \(s=e^{-|\Delta|/2}\);
- heat bath: \(a=1/(1+e^{\Delta})\), so \(s=1/[2\cosh(\Delta/2)]\);
- bond-counting Arrhenius: \(a=e^{-Kn_i}\), so \(s=e^{-K(n_i+n_f)/2}\).

Each \(s\) is unchanged when \(n_i\) and \(n_f\) are exchanged, so all three rules are valid.

**Q.** And this guarantees the same equilibrium, whatever \(s\) is?

**A.** At fixed atom number, yes. Let \(w(C\to C')\) be the hop rate between configurations. The probability \(P(C)\) obeys

\[
\frac{dP(C)}{dt}=\sum_{C'}\big[w(C'\to C)P(C')-w(C\to C')P(C)\big].
\]

For Boltzmann weights every bracket vanishes separately, so they are stationary. They are also the unique stationary distribution. A hop exchanges an atom with a neighbouring vacancy, and such exchanges connect all arrangements on a connected lattice when all their rates are positive.

As a check, I solved for the stationary distribution of five atoms on a \(6\times6\) torus directly from the hop rates, at \(K=3.868\). The mean number of islands, meaning connected groups of at least two atoms, came out as 1.0123 for each rule. The direct Boltzmann sum gives the same value.

**Q.** Then let me calibrate the clock. Which physical time belongs to a sweep?

**A.** Use a lone adatom. A sweep is one attempt per atom on average. The adatom moves by one lattice spacing with probability \(a(0)\), the acceptance at \(n_i=n_f=0\). Successive directions are independent and average to zero, so the cross terms in the squared displacement vanish. In squared lattice spacings,

\[
\langle r^2\rangle_{\text{per sweep}}=a(0).
\]

In physical time, let \(h\) be its hop rate in each direction. The total hop rate is \(4h\), so \(\langle r^2\rangle=4ht\). Equating the two displacements gives

\[
t_{\text{sweep}}=\frac{a(0)}{4h}.
\]

Now take round model parameters: \(T=300\) K, \(J=0.10\) eV, a diffusion barrier of 0.60 eV and a prefactor of \(10^{13}\ \text{s}^{-1}\) per direction. With \(kT=0.02585\) eV,

\[
h=10^{13}\,e^{-0.60/0.02585}\ \text{s}^{-1}\approx 833\ \text{s}^{-1},
\]

where the unrounded \(kT\) was used, since the exponential magnifies rounding. For Metropolis and Arrhenius \(a(0)=1\), so a sweep is worth \(1/(4\times832.6)\) s, or 0.300 ms. For heat bath \(a(0)=1/2\), and a sweep is worth 0.150 ms.

The barrier of 0.60 eV appears nowhere in the equilibrium weights. Changing it would change the time per sweep and leave every equilibrium average as it was.

**Q.** Good. So heat bath needs twice as many sweeps, and after that the rules agree.

**A.** They agree on free diffusion. Compare the other hops at equal \(\nu\). For \(\Delta>0\),

\[
\frac{a_{\rm HB}}{a_{\rm Met}}=\frac{e^{\Delta}}{1+e^{\Delta}}=\frac{1}{1+e^{-\Delta}} .
\]

For \(\Delta<0\) the Metropolis acceptance is 1 and the ratio is \(1/(1+e^{-|\Delta|})\). Both cases, and \(\Delta=0\), are covered by

\[
\frac{a_{\rm HB}}{a_{\rm Met}}=\frac{1}{1+e^{-|\Delta|}} .
\]

This is 1/2 for a hop that leaves the energy unchanged, but \(1/(1+0.0209)=0.98\) for one that makes or breaks a single bond. No single rescaling of time can remove both factors. If you double \(\nu\) to match free diffusion, single-bond attachment and detachment become 1.96 times as fast as in Metropolis.

**Q.** Can I see that in something concrete?

**A.** Take a dimer. Each of its atoms has three directions that do not point at its partner, and each such hop ends with no bond. The break-up rate is therefore

\[
6\,\nu\,a(1\to0).
\]

With free diffusion matched, \(\nu=h/a(0)\). Metropolis gives \(6\times0.02090\,h=0.125\,h\). Heat bath gives \(6\times0.04094\,h=0.246\,h\). Their adatoms diffuse equally fast, but their dimers have different lifetimes.

**Q.** Arrhenius has \(a(0)=1\) like Metropolis. Does it also have the same dimer lifetime?

**A.** Yes, and the comparison can be made for every hop. The Metropolis rule can be written as

\[
a_{\rm Met}=e^{-K\max(n_i-n_f,\,0)} .
\]

For any two numbers,

\[
n_i=\max(n_i-n_f,0)+\min(n_i,n_f).
\]

If \(n_i\ge n_f\), the right side is \((n_i-n_f)+n_f\); otherwise it is \(0+n_i\). Therefore

\[
a_{\rm Arr}=e^{-Kn_i}=a_{\rm Met}\,e^{-K\min(n_i,n_f)} .
\]

If the atom is unbonded before or after the hop, the last factor is 1. The two rules thus agree on free hops, on detachment to the terrace and on attachment from it. They differ for hops that are bonded at both ends, such as motion along an island edge. At the present \(K\), a hop from one bond to one bond has acceptance 1 in Metropolis and 0.0209 in Arrhenius. A hop from two bonds to one has 0.0209 and 0.00044.

**Q.** These are differences in rates. Equilibrium forgets them. Why should growth remember?

**A.** Because the next atom arrives before the layer has forgotten. Let atoms land at rate \(F\) on each empty site, with no desorption and no second layer. With \(n\) atoms on \(M\) sites, the total arrival rate is

\[
\Lambda=F(M-n),
\]

whatever the arrangement. The waiting time has probability density \(\Lambda e^{-\Lambda t}\). Collect the probabilities of all arrangements in a vector \(p\), and let \(G\) be the matrix of hop rates, so that \(p(t)=e^{Gt}p\) between arrivals. Just before the next arrival,

\[
p_{\text{before}}=\int_0^\infty \Lambda e^{-\Lambda t}e^{Gt}p\,dt
=\Lambda(\Lambda-G)^{-1}p .
\]

The integral converges because no eigenvalue of \(G\) has a positive real part. Then a random empty site is filled, and the procedure repeats with \(n+1\) atoms. Dividing by \(\Lambda\),

\[
p_{\text{before}}=\Big(1-\frac{G}{\Lambda}\Big)^{-1}p .
\]

Here \(G\) is proportional to \(\nu\) and \(\Lambda\) to \(F\), so for a given rule only \(\nu/F\) matters. That is your overall clock factor. The pattern of rates inside \(G\) remains, and it belongs to the rule.

**Q.** Then for slow enough deposition I should recover my claim.

**A.** You do. Detailed balance makes \(G\) diagonalizable with real eigenvalues \(-\lambda\le0\). A component of \(p\) with eigenvalue \(-\lambda\) is multiplied by

\[
\frac{\Lambda}{\Lambda+\lambda}.
\]

The equilibrium component has \(\lambda=0\) and survives unchanged. As \(F\to0\) on a finite lattice, all the others vanish, and every rule gives the Boltzmann result. In the opposite limit, \(F\to\infty\), the factor tends to 1 for every component. No atom has time to hop, and every rule gives random deposition. Between these limits the rules can give different results.

For five atoms on the \(6\times6\) torus, this calculation can be done without sampling error. The table gives the mean island number just before a sixth atom would land. The ratio \(h/F\) is held equal across the rules, so free diffusion is already matched.

| \(h/F\) | Metropolis | heat bath | Arrhenius |
|---|---|---|---|
| 10 | 1.327 | 1.365 | 1.357 |
| 100 | 1.219 | 1.173 | 1.270 |
| 1000 | 1.061 | 1.043 | 1.074 |
| 10000 | 1.017 | 1.015 | 1.020 |

The slow limit is 1.012 and the random limit is 0.856.

**Q.** The numbers do not run steadily from one limit to the other. At \(h/F=10\) they lie above both.

**A.** They do. Hops can create islands, for example when single atoms pair up, and they can remove islands, which dissolve or merge. They can also bring a newly landed atom to an existing island, so that it adds no new one. The table gives only the net island number and does not separate these processes. Notice also that heat bath lies above Metropolis at \(h/F=10\) and below it at the three larger ratios. Even the sign of the difference depends on the flux, so no fixed factor multiplying the island number can correct for the rule.

**Q.** Five atoms are hardly a surface. Does anything survive on a larger one?

**A.** I grew 1000 independent periodic layers of \(20\times20\) sites for each case, up to 40 atoms, which is a coverage of 0.10. The flux was \(F=0.5\ \text{s}^{-1}\) per empty site, so \(h/F\approx1665\). The mean time from the first landing until just before the 41st is

\[
\sum_{n=1}^{40}\frac{1}{F(400-n)}=0.211\ \text{s}.
\]

At 0.300 ms per sweep this is about 703 sweeps; the Metropolis runs used 705 on average. The number of attempts between arrivals was drawn at random, as the exponential waiting time requires.

The island densities per 1000 sites, with standard errors, were

- Metropolis: \(14.79\pm0.10\);
- Arrhenius: \(16.73\pm0.11\);
- heat bath, same flux per sweep as Metropolis: \(16.72\pm0.10\);
- heat bath, free diffusion matched: \(13.46\pm0.09\).

The same growth procedure was compared with the calculation for the small torus at \(\nu/F=100\), with 4000 runs per rule. Metropolis and Arrhenius agreed within one standard error. Heat bath gave \(1.266\pm0.007\) against 1.249, a deviation of 2.4 standard errors. That is within the four allowed by the test, but it is the weakest of the three agreements.

**Q.** So at the same flux per sweep, putting heat bath in place of Metropolis changes the density from 14.79 to 16.72.

**A.** Yes, a difference of \(1.93\pm0.15\), or 13% of the Metropolis value. The clock pushes in this direction: at the same flux per sweep, a lone heat-bath adatom hops half as often.

**Q.** Then matching the clock should bring heat bath back to 14.79.

**A.** It overshoots. The matched density is 13.46, which is \(1.33\pm0.14\), or 9%, below Metropolis. Since free diffusion is now equal, the remainder comes from the other relative rates. The clock alone thus moves the heat-bath density by \(16.72-13.46=3.26\), more than the whole gap of 1.93, and the other rates offset part of it. Every hop that changes the bond number is now about twice as fast as in Metropolis: attachment from the terrace and detachment to it, and also bonded hops such as two bonds to one. A hop and its reverse cannot be varied separately without changing the equilibrium, so only such pairs can be compared. The four cases listed do not separate the pairs.

**Q.** And Arrhenius? Its clock agreed with Metropolis from the start.

**A.** So did its attachment to islands from the terrace and its detachment to the terrace. Its density is nevertheless higher by \(1.94\pm0.15\), again 13%. By the relation between the two rules, the whole difference must originate in hops that are bonded at both ends. The calculation does not say which of these matter most: running along straight edges, leaving a kink along the edge, or stepping across from one island to another.

**Q.** Arrhenius and the uncorrected heat bath give almost the same density. Does that mean they describe the same growth?

**A.** No. At equal \(\nu\), their free diffusion differs by a factor of two, and their hops from one bond to one bond differ by a factor of about 24 (acceptance 0.5 against 0.0209). Their monomer densities are \(5.30\pm0.11\) and \(5.92\pm0.12\) per 1000 sites, a difference of nearly four combined standard errors. One matching island density does not identify a set of rates.

**Q.** Which rule should I use, then?

**A.** The one whose rates belong to your surface. Suppose each hop has a barrier \(B(i\to f)\) and a common prefactor \(\nu_0\). Its physical rate is \(\nu_0e^{-B/kT}\). Write \(B_0\) for the free diffusion barrier, here 0.60 eV. Then \(h=\nu_0e^{-B_0/kT}\), and with \(\nu=h\) the two simplest rules correspond to

\[
B_{\rm Arr}=B_0+Jn_i,\qquad
B_{\rm Met}=B_0+J\max(n_i-n_f,0).
\]

For a hop along an edge from one bond to one bond, the first gives 0.70 eV and the second 0.60 eV. The corresponding rates are about 17 and 833 per second in each direction. Equilibrium data cannot decide between them, because both rules have the same equilibrium. You need the barriers themselves, from a calculation or from kinetic measurements.

**Q.** So Arrhenius is not automatically right either.

**A.** No. It assumes that the barrier depends on the initial bonds alone. If that holds for your surface, its sweeps are physical time at 0.300 ms each. If the Metropolis barriers hold, Metropolis sweeps are. In general, a sweep is a valid clock for the whole process when the acceptances of all relevant hops are proportional to their physical rates, with one common constant.

**Q.** How far is your example from a real growth experiment?

**A.** A barrier of 0.60 eV and a prefactor of \(10^{13}\ \text{s}^{-1}\) are reasonable orders of magnitude for adatoms on many surfaces. A flux of half a layer per second is ordinary for molecular-beam growth of III-V semiconductors, where 1 µm per hour is about one layer per second, but fast for experiments that count submonolayer islands, and a bond of 0.10 eV is weak for many metals. The ratio \(h/F\approx1665\) is low: experiments often have ratios larger by several powers of ten. Islands are then usually farther apart, and a \(20\times20\) layer, which here holds about six islands, would be too small. I have not measured the finite-size error even at the present ratio. Real surfaces also break the assumption that bond counting fixes every barrier, since edge and corner hops can have barriers of their own. In this model, replacing the Metropolis barriers for hops bonded at both ends by the Arrhenius ones moved the density by 13%. This figure counts dimers as islands, although they break up about 100 times per second here; a count of larger groups only can give a different shift. That shows the sensitivity at these parameters and does not predict the shift on another surface.

**Q.** Then what may I keep from my equilibrium test?

**A.** It supports your energies and, as far as the tested averages can tell, shows that your hops keep the Boltzmann distribution. Detailed balance is sufficient for that but not necessary, so check it separately, from the ratio of each hop rate to its reverse. For equilibrium averages you may choose whichever valid rule converges fastest. For growth, list the hops that can occur between two arrivals, give each its physical rate, and obtain the time from those rates. If some barriers are uncertain, shift the forward and backward barriers of each pair by the same amount, so that equilibrium stays fixed, and see how far the island density moves. The numerical output below lists the rates and densities used here.

## Calculated quantities

```
T = 300 K, J = 0.10 eV, barrier = 0.60 eV
prefactor = 1.0e+13 1/s, F = 0.50 1/s per empty site
kT = 0.02585 eV, K = J/kT = 3.8682, exp(-K) = 0.02090
physical free hop rate h = 832.6 1/s per direction
h/F = 1665.2
Acceptance divided by free-hop acceptance, bonds before->after:
 Metropolis: 1->0 0.02090, 0->1 1.00000, 1->1 1.00000, 2->1 0.020897
 heat bath: 1->0 0.04094, 0->1 1.95906, 1->1 1.00000, 2->1 0.040938
 Arrhenius: 1->0 0.02090, 0->1 1.00000, 1->1 0.02090, 2->1 0.000437
Free adatom and dimer (MSD in squared lattice spacings):
 Metropolis: MSD per sweep 1.0000, sweep = 0.3003 ms, dimer break-up rate/h = 0.12538
 heat bath: MSD per sweep 0.5000, sweep = 0.1501 ms, dimer break-up rate/h = 0.24563
 Arrhenius: MSD per sweep 1.0000, sweep = 0.3003 ms, dimer break-up rate/h = 0.12538
Small torus: 6x6 sites, 5 atoms, 1455 symmetry classes
Boltzmann mean island number = 1.012311
random-deposition mean island number = 0.855519
 Metropolis: stationary island number 1.012311
 heat bath: stationary island number 1.012311
 Arrhenius: stationary island number 1.012311
Mean island number at equal h/F (Metropolis, heat bath, Arrhenius):
 h/F = 10: 1.32681, 1.36466, 1.35710
 h/F = 100: 1.21895, 1.17344, 1.26969
 h/F = 1000: 1.06059, 1.04327, 1.07450
 h/F = 10000: 1.01688, 1.01452, 1.01954
Stochastic check, nu/F = 100, 4000 runs per rule:
 Metropolis: sampled 1.2212 +- 0.0066, master equation 1.2190
 heat bath: sampled 1.2655 +- 0.0070, master equation 1.2489
 Arrhenius: sampled 1.2748 +- 0.0071, master equation 1.2697
Grown layers: 20x20 sites, coverage 0.10, 1000 runs per case
mean physical growth time = 0.2110 s
Densities per 1000 sites, with standard errors:
 Metropolis: islands 14.79 +- 0.10, monomers 5.14 +- 0.11, sweeps 705
 Arrhenius: islands 16.73 +- 0.11, monomers 5.30 +- 0.11, sweeps 701
 heat bath, same flux per sweep: islands 16.72 +- 0.10, monomers 5.92 +- 0.12, sweeps 701
 heat bath, matched free hops: islands 13.46 +- 0.09, monomers 4.73 +- 0.11, sweeps 1406
Island density minus Metropolis value, per 1000 sites:
 Arrhenius: +1.94 +- 0.15
 heat bath, same flux per sweep: +1.93 +- 0.15
 heat bath, matched free hops: -1.33 +- 0.14
```
